**Hanstorp form for p-shell photodetachment, fitted to a model of O⁻**

The program examines $\beta(E)=2AE(AE-2c)/(1+2A^2E^2)$, where $E$ is the photoelectron energy, $AE$ is the ratio of the d and s radial dipole integrals, and $c$ is the cosine of their phase difference. It asserts the underlying two-wave formula against angular projections and three-dimensional plane-wave integrals, and the minimum $[1-\sqrt{1+8c^2}]/2$ against numerical minimization. The free-wave threshold coefficient is compared with direct radial integrals. For O⁻, a local central potential built from the density of neutral oxygen supplies the bound orbital and the continuum waves. Length and acceleration forms of each dipole integral must agree within 2% of that integral's largest magnitude on the energy grid, and the d-to-s ratio must nearly double between 0.01 and 0.02 eV. The fit from 0.1 to 2.0 eV gives $A=0.571\ \mathrm{eV^{-1}}$ and $c=0.985$, with a root-mean-square error of 0.017 in $\beta$. The fitted curve has its minimum of $-0.98$ at 0.87 eV and crosses zero near 3.45 eV. The output also shows that the fitted $A$ is an effective value, larger than the threshold value of about $0.45\ \mathrm{eV^{-1}}$.

## Numerical verification

```python
"""Photodetachment of a p electron: Hanstorp form of the asymmetry parameter.
Result under test:
    beta(E) = 2 A E (A E - 2 c) / (1 + 2 A^2 E^2)
E: photoelectron energy; A E = R2/R0, ratio of d and s radial dipole integrals;
c: cosine of the d-s phase difference. The minimum is (1-sqrt(1+8c^2))/2.
The oxygen anion is treated as one electron in a local central potential built
from the UHF density of neutral O. Radial work uses atomic units internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, quad
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import spherical_jn, spherical_yn, eval_legendre
from pyscf import gto, scf, dft

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def beta_two_waves(r_s, r_d, cosine):
    return 2 * r_d * (r_d - 2 * r_s * cosine) / (r_s**2 + 2 * r_d**2)


def beta_hanstorp(energy, slope, cosine):
    x = slope * energy
    return 2 * x * (x - 2 * cosine) / (1 + 2 * x**2)


# Angular quadrature for tests made directly from the emission amplitudes.
mu, w_mu = np.polynomial.legendre.leggauss(28)
phi = 2 * np.pi * np.arange(32) / 32
mu_grid, phi_grid = np.meshgrid(mu, phi, indexing="ij")
sin_grid = np.sqrt(1 - mu_grid**2)
unit = np.stack([sin_grid * np.cos(phi_grid),
                 sin_grid * np.sin(phi_grid), mu_grid], axis=-1).reshape(-1, 3)
w_ang = np.repeat(w_mu * 2 * np.pi / len(phi), len(phi))


def beta_from_intensity(intensity):
    along, across = intensity(0.0), intensity(np.pi / 2)
    beta = 2 * (along - across) / (along + 2 * across)
    mean = (along + 2 * across) / 3
    angle = 0.7
    expected = mean * (1 + beta * eval_legendre(2, np.cos(angle)))
    assert abs(intensity(angle) / expected - 1) < 1e-7
    return beta


def partial_wave_intensity(angle, r_s, r_d, phase):
    direction = np.array([np.sin(angle), 0, np.cos(angle)])
    amplitude = np.zeros(3, dtype=complex)
    for ell, strength in [(0, r_s), (2, r_d * np.exp(1j * phase))]:
        kernel = (2 * ell + 1) / (4 * np.pi) * eval_legendre(ell, unit @ direction)
        projection = (w_ang * kernel * unit[:, 2]) @ unit
        amplitude += (-1j)**ell * strength * projection
    return np.sum(abs(amplitude)**2)


for r_s, r_d, phase in [(1.0, 0.4, 0.5), (0.7, 1.1, 1.2), (1.0, 0.5, 0.0)]:
    direct = beta_from_intensity(
        lambda angle: partial_wave_intensity(angle, r_s, r_d, phase))
    assert abs(direct - beta_two_waves(r_s, r_d, np.cos(phase))) < 1e-9

# Full three-dimensional plane-wave matrix elements for p orbitals r_i exp(-r).
nodes, weights = np.polynomial.legendre.leggauss(120)
radius_test = 20 * (nodes + 1)
weight_test = 20 * weights * radius_test**4 * np.exp(-radius_test)
k_test = 0.6


def plane_wave_intensity(angle):
    direction = np.array([np.sin(angle), 0, np.cos(angle)])
    wave = np.exp(-1j * k_test * np.outer(radius_test, unit @ direction))
    amplitude = ((weight_test @ wave) * w_ang * unit[:, 2]) @ unit
    return np.sum(abs(amplitude)**2)


free_s, free_d = [np.sum(weight_test * spherical_jn(ell, k_test * radius_test))
                  for ell in (0, 2)]
assert abs(beta_from_intensity(plane_wave_intensity)
           - beta_two_waves(free_s, free_d, 1.0)) < 1e-7

# Low-energy free-wave coefficient, from integrals without expanding Bessel functions.
k_low = 0.01
low = [quad(lambda r: r**4 * np.exp(-r) * spherical_jn(ell, k_low * r),
            0, 60, epsabs=1e-12, limit=200)[0] for ell in (0, 2)]
moment2 = quad(lambda r: r**4 * np.exp(-r), 0, 60)[0]
moment4 = quad(lambda r: r**6 * np.exp(-r), 0, 60)[0]
assert abs(low[1] / low[0] / (k_low**2 * moment4 / (15 * moment2)) - 1) < 2e-3


def dip(cosine):
    root = np.sqrt(1 + 8 * cosine**2)
    return (root - 1) / (4 * cosine), (1 - root) / 2


for cosine in (0.3, 0.7, 1.0):
    found = minimize_scalar(lambda x: beta_hanstorp(x, 1.0, cosine),
                            bounds=(0, 3), method="bounded",
                            options={"xatol": 1e-10})
    assert abs(found.x - dip(cosine)[0]) < 1e-5
    assert abs(found.fun - dip(cosine)[1]) < 1e-9
    sample = np.linspace(0, 20, 4001)
    slopes = np.diff(beta_hanstorp(sample, 1.0, cosine))
    centres = (sample[1:] + sample[:-1]) / 2
    assert np.all(slopes[centres < found.x - 0.01] < 0)
    assert np.all(slopes[centres > found.x + 0.01] > 0)

# Neutral oxygen density, averaged over a fourteen-point angular rule.
mol = gto.M(atom="O 0 0 0", basis="aug-cc-pvtz", spin=2, verbose=0)
mean_field = scf.UHF(mol)
mean_field.conv_tol = 1e-10
mean_field.kernel()
assert mean_field.converged
density_matrix = np.sum(mean_field.make_rdm1(), axis=0)
STEPS, R_MAX = 4000, 50.0
t = np.linspace(0.02, np.sqrt(R_MAX), 2 * STEPS + 1)
r = t**2
axes = np.vstack([np.eye(3), -np.eye(3)])
corners = np.array([[a, b, d] for a in (-1, 1) for b in (-1, 1)
                    for d in (-1, 1)]) / np.sqrt(3)
density = np.zeros_like(r)
for directions, weight in [(axes, 1 / 15), (corners, 3 / 40)]:
    for direction in directions:
        ao = dft.numint.eval_ao(mol, np.outer(r, direction))
        density += weight * np.sum((ao @ density_matrix) * ao, axis=1)
density = np.maximum(density, 0)
charge = cumulative_trapezoid(4 * np.pi * r**2 * density * 2 * t, t, initial=0)
electron_count = charge[-1]
assert abs(electron_count - 8) < 1e-3
density *= 8 / electron_count
charge *= 8 / electron_count
outer = cumulative_trapezoid(4 * np.pi * r * density * 2 * t, t, initial=0)
static = (charge - 8) / r + outer[-1] - outer
exchange = -(3 * density / np.pi)**(1 / 3)


def integrate_wave(potential, energies, ell):
    """Regular radial waves and their derivatives by fourth-order Runge-Kutta."""
    energies = np.atleast_1d(energies)
    jac = 2 * t
    force = jac[:, None] * (2 * (potential[:, None] - energies)
                            + (ell * (ell + 1) / r**2)[:, None])
    h = t[2] - t[0]
    u = np.full(len(energies), r[0]**(ell + 1) * (1 - 8 * r[0] / (ell + 1)))
    w = np.full(len(energies), (ell + 1) * r[0]**ell
                - 8 * (ell + 2) / (ell + 1) * r[0]**(ell + 1))
    waves = np.empty((STEPS + 1, len(energies)))
    waves[0] = u
    for step in range(STEPS):
        j = 2 * step
        a1, b1 = jac[j] * w, force[j] * u
        a2, b2 = jac[j+1] * (w + h*b1/2), force[j+1] * (u + h*a1/2)
        a3, b3 = jac[j+1] * (w + h*b2/2), force[j+1] * (u + h*a2/2)
        a4, b4 = jac[j+2] * (w + h*b3), force[j+2] * (u + h*a3)
        u = u + h * (a1 + 2*a2 + 2*a3 + a4) / 6
        w = w + h * (b1 + 2*b2 + 2*b3 + b4) / 6
        waves[step + 1] = u
    return waves, w


binding_ev = 1.5
binding = binding_ev / HARTREE_EV
exchange_scale = brentq(
    lambda scale: integrate_wave(static + scale * exchange, -binding, 1)[0][-1, 0],
    0.0, 1.0, xtol=1e-15, rtol=1e-15)
potential = static + exchange_scale * exchange
t_main, r_main = t[::2], r[::2]


def radial_integral(values):
    jac = 2 * t_main
    if values.ndim == 2:
        jac = jac[:, None]
    return simpson(values * jac, x=t_main, axis=0)


bound = integrate_wave(potential, -binding, 1)[0][:, 0]
bound /= np.sqrt(radial_integral(bound**2))
assert np.all(bound[1:-1] > 0)
mean_radius = radial_integral(bound**2 * r_main)

energy_ev = np.concatenate([[0.01, 0.02], np.arange(1, 41) * 0.1])
energy = energy_ev / HARTREE_EV
k = np.sqrt(2 * energy)
potential_slope = ((8 - charge) / r**2
                   + exchange_scale * np.gradient(exchange, r, edge_order=2))[::2]
dipole, phase_shift = {}, {}
for ell in (0, 2):
    wave, derivative = integrate_wave(potential, energy, ell)
    z = k * R_MAX
    j_val, y_val = spherical_jn(ell, z), spherical_yn(ell, z)
    f, g = R_MAX * j_val, -R_MAX * y_val
    fp = j_val + z * spherical_jn(ell, z, derivative=True)
    gp = -y_val - z * spherical_yn(ell, z, derivative=True)
    wronskian = f * gp - fp * g
    a = (wave[-1] * gp - derivative * g) / wronskian
    b = (f * derivative - fp * wave[-1]) / wronskian
    wave = wave / np.hypot(a, b)
    phase_shift[ell] = np.arctan2(b, a)
    dipole[ell] = radial_integral((bound * r_main)[:, None] * wave)
    from_force = radial_integral((bound * potential_slope)[:, None] * wave)
    from_force /= (energy + binding)**2
    # Strong cancellation near the nucleus limits the acceleration form.
    assert np.max(abs(from_force - dipole[ell])) < 0.02 * np.max(abs(dipole[ell]))

cos_phase = np.cos(phase_shift[2] - phase_shift[0])
beta_model = beta_two_waves(dipole[0], dipole[2], cos_phase)
ratio = dipole[2] / dipole[0] * np.sign(cos_phase)
assert abs(ratio[1] / ratio[0] - 2) < 0.1
assert -0.15 < beta_model[0] < 0
lowest = np.argmin(beta_model)
assert 0 < lowest < len(beta_model) - 1
assert np.all(np.diff(beta_model[:lowest + 1]) < 0)
assert beta_model[-1] > beta_model[lowest]

window = (energy_ev > 0.09) & (energy_ev < 2.01)
(slope_fit, cosine_fit), _ = curve_fit(
    beta_hanstorp, energy_ev[window], beta_model[window], p0=(0.7, 0.9),
    bounds=([0.01, 0.01], [20.0, 1.0]))
residual = beta_hanstorp(energy_ev[window], slope_fit, cosine_fit) - beta_model[window]
rms = np.sqrt(np.mean(residual**2))
# The fitted curve must explain most of the variation, not just its average.
assert rms < 0.5 * np.std(beta_model[window])

moment_ratio = (radial_integral(bound * r_main**4)
                / radial_integral(bound * r_main**2)) * BOHR**2
slope_free = 2 * const.m_e * moment_ratio / (15 * const.hbar**2) * const.e
free_d_low = radial_integral(bound * r_main**2 * spherical_jn(2, k[0] * r_main))
slope_mixed = free_d_low / abs(dipole[0][0]) / energy_ev[0]
x_min, beta_min = dip(cosine_fit)
energy_min = x_min / slope_fit

print(f"UHF energy of neutral O: {mean_field.e_tot:.6f} hartree")
print(f"Chosen 2p binding energy: {binding_ev:.2f} eV")
print(f"Exchange scale s: {exchange_scale:.5f} (dimensionless)")
print(f"Mean radius of the 2p orbital: {mean_radius * BOHR * 1e9:.5f} nm")
print(f"Moment ratio M4/M2: {moment_ratio * 1e18:.5f} nm^2")
print(f"Free-wave threshold A: {slope_free:.4f} 1/eV")
print(f"Threshold A, model s wave and free d wave: {slope_mixed:.4f} 1/eV")
print(f"Threshold A, both model waves: {ratio[0] / energy_ev[0]:.4f} 1/eV")
print(f"Ratio R2/R0 at 0.02 eV over that at 0.01 eV: {ratio[1]/ratio[0]:.4f}")
print("Energy (eV), R2/R0, abs cos phase, model beta, fitted beta:")
for value in (0.01, 0.1, 0.2, 0.5, 0.8, 1.0, 1.5, 2.0, 3.0, 4.0):
    i = np.argmin(abs(energy_ev - value))
    fitted = beta_hanstorp(energy_ev[i], slope_fit, cosine_fit)
    print(f"  {energy_ev[i]:.2f}  {ratio[i]:.4f}  {abs(cos_phase[i]):.4f}"
          f"  {beta_model[i]:.4f}  {fitted:.4f}")
print(f"Fit window: {energy_ev[window][0]:.1f} to {energy_ev[window][-1]:.1f} eV")
print(f"Number of fitted points: {np.count_nonzero(window)}")
print(f"Fitted A: {slope_fit:.4f} 1/eV = {slope_fit / const.e:.4e} 1/J")
print(f"Fitted c: {cosine_fit:.4f} (dimensionless)")
print(f"RMS fit error in beta: {rms:.4f} (dimensionless)")
print(f"Largest fit error in beta: {np.max(abs(residual)):.4f} (dimensionless)")
print(f"Fitted x at minimum: {x_min:.4f} (dimensionless)")
print(f"Fitted energy at minimum: {energy_min:.4f} eV = {energy_min*const.e:.4e} J")
print(f"Fitted minimum beta: {beta_min:.4f} (dimensionless)")
print(f"Fitted zero crossing: {2 * cosine_fit / slope_fit:.4f} eV")
print(f"Lowest model beta on energy grid: {beta_model[lowest]:.4f} (dimensionless)")
print(f"Energy of that grid point: {energy_ev[lowest]:.2f} eV")
print("checks complete")
```

It prints:

```
UHF energy of neutral O: -74.812982 hartree
Chosen 2p binding energy: 1.50 eV
Exchange scale s: 0.66671 (dimensionless)
Mean radius of the 2p orbital: 0.09676 nm
Moment ratio M4/M2: 0.26826 nm^2
Free-wave threshold A: 0.4694 1/eV
Threshold A, model s wave and free d wave: 0.4425 1/eV
Threshold A, both model waves: 0.4515 1/eV
Ratio R2/R0 at 0.02 eV over that at 0.01 eV: 2.0167
Energy (eV), R2/R0, abs cos phase, model beta, fitted beta:
  0.01  0.0045  0.9989  -0.0180  -0.0224
  0.10  0.0482  0.9938  -0.1860  -0.2171
  0.20  0.1014  0.9931  -0.3747  -0.4132
  0.50  0.2762  0.9982  -0.8244  -0.8270
  0.80  0.4567  0.9998  -0.9945  -0.9752
  1.00  0.5749  0.9972  -0.9826  -0.9667
  1.50  0.8533  0.9794  -0.7681  -0.7724
  2.00  1.1035  0.9500  -0.5117  -0.5233
  3.00  1.5271  0.8724  -0.1174  -0.1275
  4.00  1.8717  0.7827  0.1433  0.1260
Fit window: 0.1 to 2.0 eV
Number of fitted points: 20
Fitted A: 0.5713 1/eV = 3.5658e+18 1/J
Fitted c: 0.9848 (dimensionless)
RMS fit error in beta: 0.0170 (dimensionless)
Largest fit error in beta: 0.0385 (dimensionless)
Fitted x at minimum: 0.4974 (dimensionless)
Fitted energy at minimum: 0.8707 eV = 1.3950e-19 J
Fitted minimum beta: -0.9797 (dimensionless)
Fitted zero crossing: 3.4475 eV
Lowest model beta on energy grid: -0.9978 (dimensionless)
Energy of that grid point: 0.90 eV
checks complete
```
